# How a Bias Field Shifts the Permittivity Peak in Second-Order Landau Theory: a program that tests the result

```python
"""
Result under test: for E = a0*(T-T0)*P + b*P**3 with a0, b, E > 0, the
permittivity dP/dE of the stable state at fixed bias E is largest at
    T = T0 + (3*b/a0)*(E/(4*b))**(2/3).
E: electric field (V/m); P: polarization (C/m^2); T: temperature (K);
T0: zero-bias transition temperature; a0, b: Landau coefficients (SI).
The stiffness is dE/dP, the inverse of the permittivity.
Example: round values in the rough regime of a barium strontium titanate
film, polarized only along its normal.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize_scalar

a0 = 1.2e6             # V m / (C K)
b = 4.0e9              # V m^5 / C^3
T0 = 250.0             # K
thickness = 500e-9     # m
MV_CM = 1e8            # V/m in one MV/cm
UC_CM2 = 1e-2          # C/m^2 in one uC/cm^2
bias = 0.1 * MV_CM


def polarization(T, E):
    """Positive root of the equation of state."""
    return brentq(lambda P: a0 * (T - T0) * P + b * P**3 - E,
                  0.0, 2.0, xtol=1e-15, rtol=1e-14)


def permittivity(T, E):
    """dP/dE by central difference, in units of epsilon_0."""
    h = 1e-3 * E
    slope = (polarization(T, E + h) - polarization(T, E - h)) / (2 * h)
    return slope / epsilon_0


def maximum(function, low=T0 - 100, high=T0 + 400):
    found = minimize_scalar(lambda T: -function(T), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-5})
    return found.x


def shift_formula(E):
    return 3 * b / a0 * (E / (4 * b))**(2 / 3)


# Peak position, polarization and height, from the definition
T_peak = maximum(lambda T: permittivity(T, bias))
shift = shift_formula(bias)
P_peak = polarization(T_peak, bias)
eps_peak = permittivity(T_peak, bias)
eps_T0 = permittivity(T0, bias)
eps_unbiased = 1 / (epsilon_0 * a0 * (T_peak - T0))
assert abs(T_peak - T0 - shift) < 0.01
assert abs(P_peak / (bias / (4 * b))**(1 / 3) - 1) < 1e-4
assert abs(eps_peak / eps_unbiased - 0.5) < 1e-4
assert abs(eps_peak / eps_T0 - 2**(1 / 3)) < 1e-4

# One maximum only, and P falls steadily with temperature
grid = np.linspace(T0 - 200, T0 + 400, 601)
curve = np.array([permittivity(T, bias) for T in grid])
P_curve = np.array([polarization(T, bias) for T in grid])
rising = np.diff(curve) > 0
assert rising[0] and not rising[-1]
assert np.count_nonzero(rising[1:] != rising[:-1]) == 1
assert np.all(np.diff(P_curve) < 0)

# Power law of the numerically located peaks
fields = np.array([0.025, 0.05, 0.1, 0.2, 0.4]) * MV_CM
shifts = np.array([maximum(lambda T, E=E: permittivity(T, E)) - T0
                   for E in fields])
exponent = np.polyfit(np.log(fields), np.log(shifts), 1)[0]
assert abs(exponent - 2 / 3) < 1e-3
assert np.allclose(shifts, shift_formula(fields), atol=0.02)


# Branches: the state parallel to the field has the lowest energy
def real_roots(T):
    roots = np.roots([b, 0.0, a0 * (T - T0), -bias])
    return np.sort(roots[np.abs(roots.imag) < 1e-9].real)


def energy(P, T):
    return a0 * (T - T0) * P**2 / 2 + b * P**4 / 4 - bias * P


T_end = T0 - 3 * b / a0 * (bias / (2 * b))**(2 / 3)
for T in (T_end - 50, T_end - 10):
    states = real_roots(T)
    assert len(states) == 3
    assert np.argmin(energy(states, T)) == 2 and states[2] > 0
assert len(real_roots(T_end - 0.1)) == 3
assert len(real_roots(T_end + 0.1)) == 1


def metastable_stiffness(distance):
    T = T_end - distance
    return a0 * (T - T0) + 3 * b * real_roots(T)[0]**2


softening = metastable_stiffness(0.1) / metastable_stiffness(0.001)
assert abs(softening - 10) < 0.2


# Neglected effects, with assumed rough inputs
def extended_peak(sextic=0.0, b_slope=0.0, heat_capacity=np.inf,
                  extra=0.0):
    """Peak for added terms; extra is a constant added to a0*(T-T0)."""
    def inverse_stiffness(T):
        a = a0 * (T - T0) + extra
        bT = b * (1 + b_slope * (T - T0))
        P = brentq(lambda p: a * p + bT * p**3 + sextic * p**5 - bias,
                   0.0, 2.0, xtol=1e-15, rtol=1e-14)
        dE_dT = a0 * P + b * b_slope * P**3
        stiffness = a + 3 * bT * P**2 + 5 * sextic * P**4
        return 1 / (stiffness + T * dE_dT**2 / heat_capacity) / epsilon_0
    return maximum(inverse_stiffness)


sextic = 1.0e10            # V m^9 / C^5
b_slope = 1.0e-3           # 1/K
heat_capacity = 3.0e6      # J / (m^3 K)
T0_spread = 20.0           # K, standard deviation
layer, layer_eps = 1e-9, 20.0
background_eps = 10.0
breakdown = 1.0 * MV_CM

T_plain = extended_peak()
assert abs(T_plain - T_peak) < 0.01
move_sextic = extended_peak(sextic=sextic) - T_plain
move_b = extended_peak(b_slope=b_slope) - T_plain
move_adiabatic = extended_peak(heat_capacity=heat_capacity) - T_plain
layer_term = layer / (thickness * epsilon_0 * layer_eps)
move_layer = extended_peak(extra=layer_term) - T_plain
assert abs(move_layer + layer_term / a0) < 0.01

def smeared_peak(order):
    nodes, weights = np.polynomial.hermite_e.hermegauss(order)
    weights = weights / weights.sum()
    return maximum(lambda T: sum(
        w * permittivity(T - T0_spread * x, bias)
        for x, w in zip(nodes, weights)), T0 - 50, T0 + 250)


T_smeared = smeared_peak(15)
assert abs(T_smeared - smeared_peak(21)) < 0.02
move_spread = T_smeared - T_peak
background_ratio = background_eps * epsilon_0 * bias / P_peak

print(f"a0 = {a0:.2e} V m/(C K)")
print(f"b = {b:.2e} V m^5/C^3")
print(f"T0 = {T0:.1f} K")
print(f"Film thickness = {thickness * 1e9:.0f} nm")
print(f"Bias field = {bias / MV_CM:.3f} MV/cm")
print(f"Bias field in SI = {bias:.2e} V/m")
print(f"Bias voltage = {bias * thickness:.2f} V")
print(f"Peak shift, formula = {shift:.2f} K")
print(f"Peak shift, numerical = {T_peak - T0:.2f} K")
print(f"Peak temperature = {T_peak:.2f} K")
print(f"P at peak = {P_peak / UC_CM2:.3f} uC/cm2")
print(f"P at peak in SI = {P_peak:.5f} C/m^2")
print(f"Stiffness at peak = {1 / (epsilon_0 * eps_peak):.4e} V m/C")
print(f"Relative permittivity at peak = {eps_peak:.1f}")
print(f"Relative permittivity at T0, biased = {eps_T0:.1f}")
print(f"Same T as peak, no bias = {eps_unbiased:.1f}")
print(f"Ratio peak / value at T0 = {eps_peak / eps_T0:.4f}")
for E, s in zip(fields, shifts):
    print(f"Shift at {E / MV_CM:.3f} MV/cm = {s:.2f} K")
print(f"Fitted power of field = {exponent:.4f}")
print(f"End of metastable branch = {T_end:.2f} K")
print(f"Metastable stiffness ratio, 0.1 K / 0.001 K = {softening:.3f}")
print("Neglected effects: assumed input, then move of biased peak")
print(f"P^5 coefficient = {sextic:.1e} V m^9/C^5")
print(f"  move = {move_sextic:+.2f} K")
print(f"Relative slope of b = {b_slope:.1e} 1/K")
print(f"  move = {move_b:+.2f} K")
print(f"Heat capacity = {heat_capacity:.1e} J/(m^3 K)")
print(f"  move, adiabatic response = {move_adiabatic:+.2f} K")
print(f"Standard deviation of T0 = {T0_spread:.0f} K")
print(f"  move = {move_spread:+.2f} K")
print(f"Passive layer = {layer * 1e9:.1f} nm, permittivity {layer_eps:.0f}")
print(f"  move = {move_layer:+.2f} K")
print(f"Background relative permittivity = {background_eps:.0f}")
print(f"  background polarization / P = {100 * background_ratio:.2f} %")
print(f"Rough breakdown field = {breakdown / MV_CM:.1f} MV/cm")
print(f"  bias / breakdown = {bias / breakdown:.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
a0 = 1.20e+06 V m/(C K)
b = 4.00e+09 V m^5/C^3
T0 = 250.0 K
Film thickness = 500 nm
Bias field = 0.100 MV/cm
Bias field in SI = 1.00e+07 V/m
Bias voltage = 5.00 V
Peak shift, formula = 73.10 K
Peak shift, numerical = 73.10 K
Peak temperature = 323.10 K
P at peak = 8.550 uC/cm2
P at peak in SI = 0.08550 C/m^2
Stiffness at peak = 1.7544e+08 V m/C
Relative permittivity at peak = 643.8
Relative permittivity at T0, biased = 510.9
Same T as peak, no bias = 1287.5
Ratio peak / value at T0 = 1.2599
Shift at 0.025 MV/cm = 29.01 K
Shift at 0.050 MV/cm = 46.05 K
Shift at 0.100 MV/cm = 73.10 K
Shift at 0.200 MV/cm = 116.04 K
Shift at 0.400 MV/cm = 184.20 K
Fitted power of field = 0.6667
End of metastable branch = 133.96 K
Metastable stiffness ratio, 0.1 K / 0.001 K = 10.090
Neglected effects: assumed input, then move of biased peak
P^5 coefficient = 1.0e+10 V m^9/C^5
  move = +2.89 K
Relative slope of b = 1.0e-03 1/K
  move = -1.83 K
Heat capacity = 3.0e+06 J/(m^3 K)
  move, adiabatic response = +0.73 K
Standard deviation of T0 = 20 K
  move = +1.22 K
Passive layer = 1.0 nm, permittivity 20
  move = -9.41 K
Background relative permittivity = 10
  background polarization / P = 1.04 %
Rough breakdown field = 1.0 MV/cm
  bias / breakdown = 0.10
ALL CHECKS PASSED
```
